# Three luminescence edges and an electron–hole liquid

**Lecturer.** These data for a cold electron–hole liquid in diamond are made for this exercise and rounded:

| Edge | Energy (eV) |
|---|---|
| free-exciton threshold, $x$ | 5.240 |
| upper edge of the liquid band, $u$ | 5.203 |
| lower edge of the liquid band, $l$ | 5.068 |

Each has an independent standard error $\sigma$ of 2 meV. Every recombination emits a phonon of the same energy $\hbar\Omega$. Find the density and the correlation energy.

**Student.** With which model?

**Lecturer.** Assume 6 equal electron valleys and 3 equal hole bands, all isotropic, parabolic, spin-degenerate and uncoupled. The assumed masses are $m_e$ = 0.4 and $m_h$ = 0.5 free-electron masses $m_0$. Take zero temperature and let interactions shift the bands rigidly. The compiled dielectric constant $\varepsilon$ = 5.7 (Ioffe Institute, 300 K) is assumed to hold here too. With $m_r=m_em_h/(m_e+m_h)$, the units are

$$a_X=\frac{\varepsilon m_0}{m_r}a_0,\qquad R_X=\frac{\hbar^2}{2m_ra_X^2},$$

that is, 1.36 nm and 93.1 meV. The pair density is $n=3/(4\pi r^3a_X^3)$, where $r$ is the usual $r_s$. Per pair, in units of $R_X$ and measured from a separated electron and hole at rest,

$$E(r)=\frac{A}{r^2}-\frac{B}{r}+E_c,$$

$$A=\frac35\left(\frac{9\pi}{4}\right)^{2/3}\left[\frac{m_r}{m_e}v_e^{-2/3}+\frac{m_r}{m_h}v_h^{-2/3}\right],$$

$$B=\frac{3}{2\pi}\left(\frac{9\pi}{4}\right)^{1/3}\left[v_e^{-1/3}+v_h^{-1/3}\right].$$

Here $v_e$ and $v_h$ count the valleys and hole bands.

**Student.** Where do $A$ and $B$ come from?

**Lecturer.** A pocket holds $n/v$ carriers, so $k_F=(3\pi^2n/v)^{1/3}$. The mean kinetic energy is $\frac35$ of the Fermi energy, which gives $A$. Two equal Fermi spheres displaced by a fraction $y$ of their diameter share the fraction $1-\frac32y+\frac12y^3$ of their volume. The exchange energy per carrier is therefore

$$-\frac{e^2}{4\pi\varepsilon_0\varepsilon}\,\frac{2k_F}{\pi}\int_0^1\left(1-\tfrac32y+\tfrac12y^3\right)dy=-\frac{3e^2k_F}{16\pi^2\varepsilon_0\varepsilon}.$$

Since $R_X=e^2/(8\pi\varepsilon_0\varepsilon a_X)$, this gives $B$. For correlation, assume the form $E_c=-c_0-c_1/r$. Both constants are unknown.

**Student.** The upper edge comes from carriers at the Fermi surfaces. How can it reveal the mean energy per pair?

**Lecturer.** Removing such a pair changes the total energy by the chemical potential

$$\mu=\frac{d(nE)}{dn}=E-\frac r3\frac{dE}{dr}.$$

The pressure is $n^2\,dE/dn$. It vanishes for the free liquid at zero temperature, so $dE/dr=0$ and $\mu=E$. With band gap $E_g$,

$$u=E_g+\mu R_X-\hbar\Omega,\qquad x=E_g-R_X-\hbar\Omega.$$

Subtraction removes the gap and the phonon: $E(r_0)=-1-(x-u)/R_X$, which is −1.40.

**Student.** And the lower edge?

**Lecturer.** There, both carriers sit at their band extrema. The width $w=u-l$ is thus the sum of the two Fermi energies, and the kinetic term is $A/r_0^2=3w/(5R_X)$. Hence

$$r_0=\sqrt{\frac{5AR_X}{3w}}.$$

Completing the square gives

$$E=A\left(\frac1r-\frac{B+c_1}{2A}\right)^2-\frac{(B+c_1)^2}{4A}-c_0.$$

The minimum lies at the $r_0$ where the square vanishes, with energy $-A/r_0^2-c_0$. So

$$c_1=\frac{2A}{r_0}-B,\qquad c_0=1+\frac{x-u}{R_X}-\frac{3w}{5R_X}.$$

**Student.** For the error of $c_0$, may I add those of $x-u$ and $w$ in quadrature?

**Lecturer.** No, because both contain $u$. Collect the raw readings first, holding masses and $\varepsilon$ fixed:

$$\delta c_0=\frac{\delta x-\frac85\delta u+\frac35\delta l}{R_X},\qquad \sigma_{c_0}=\frac{7\sqrt2}{5}\frac{\sigma}{R_X}.$$

To first order, $c_1+B\propto w^{1/2}$ and $n_0\propto w^{3/2}$ give

$$\sigma_{c_1}=\frac{A}{r_0}\frac{\sigma\sqrt2}{w},\qquad \frac{\sigma_{n_0}}{n_0}=\frac32\frac{\sigma\sqrt2}{w}.$$

| Inferred quantity | Value | Standard error |
|---|---|---|
| $r_0$ | 0.985 | 0.010 |
| $n_0$ (cm⁻³) | 1.00 × 10²⁰ | 3.1 × 10¹⁸ |
| $c_0$ | 0.527 | 0.043 |
| $c_1$ | 0.575 | 0.018 |

The error of $r_0$ follows from $r_0\propto w^{-1/2}$. The errors of $c_0$ and $c_1$ have correlation coefficient −0.786: raising $u$ lowers $c_0$ and raises $c_1$.

**Student.** Do I need $c_1$ to explain multivalley stabilisation? More valleys already reduce the kinetic energy.

**Lecturer.** They reduce exchange too. Set $v_e=v_h=v$, and let $A_1,B_1$ be the values at $v=1$. Then

$$E_{\min}=-\frac{(B_1+c_1v^{1/3})^2}{4A_1}-c_0.$$

In Hartree–Fock, $c_0=c_1=0$, and the minimum stays at −0.380 for every $v$, while its position is 2.41 $v^{-1/3}$. If $c_0$ and $c_1>0$ are independent of $v$, the minimum deepens as $v$ grows.

**Student.** And for our liquid?

**Lecturer.** Keep the inferred constants and the hole bands, but leave one electron valley. The minimum is then −1.19, above the −1.40 inferred with 6 valleys. In this model, the additional valleys bind the liquid more strongly.